# Why an ALD supercycle's pulse ratio is not its cation ratio

## Definitions and conventions

In atomic-layer deposition (ALD), one cycle of an oxide consists of a metal-precursor pulse, a purge, a water pulse and a second purge. A mixed oxide is grown by repeating a supercycle: $m$ cycles of oxide A followed by $n$ cycles of oxide B, written $m{:}n$. "Pulse" below means the metal pulse, one per cycle.

Let $N_A$ and $N_B$ be the numbers of cations A and B that one supercycle leaves in the film per unit area, after any removal. The cation ratio is $N_B/N_A$ and the cation fraction of B is

$$x=\frac{N_B}{N_A+N_B}.$$

The pulse ratio is $n/m$ and the pulse fraction is $n/(m+n)$. The algebra only counts atoms per area, so it holds in any unit system. Numbers are given in nm$^{-2}$.

The yield $a_{ij}$ is the number of cations $i$ deposited per area by one cycle on a surface of type $j$. Thus $a_{AA}$ and $a_{BB}$ are the steady yields of the two binary films, while $a_{BA}$ is the yield of a B cycle on an A surface.

## The belief and its appeal

The belief is that a 19:1 supercycle gives a film with 5 % of its cations from the second oxide, because one metal pulse in twenty is of that kind. It is tempting because ALD is self-limiting: each pulse stops when the available sites are used up, so a pulse looks like a fixed unit of material.

Self-limitation makes a pulse's yield insensitive to extra dose. It does not make the yields of two precursors equal, nor the yield of one precursor equal on two surfaces. Define the mean net yields per cycle, $\bar a_A=N_A/m$ and $\bar a_B=N_B/n$. Then

$$\frac{N_B}{N_A}=\frac{n}{m}\,\frac{\bar a_B}{\bar a_A}.$$

For nonzero yields, the film ratio equals the pulse ratio if and only if $\bar a_A=\bar a_B$.

A common-sense repair is to weight each pulse by its binary yield:

$$\left(\frac{N_B}{N_A}\right)_{\rm mix}=\frac{n\,a_{BB}}{m\,a_{AA}}.$$

This rule of mixtures allows for unequal precursors but still assumes that a cycle does not notice what lies beneath it. Testing that assumption requires a model of the surface.

## Yields on a changing surface

Let $s$ be the fraction of the area that is B-type just before a cycle, and $u=1-s$ the A-type fraction. I assume that pulses are saturated and that each patch reacts according to its own type, independently of its neighbours. The yield of an A cycle is then the area-weighted average

$$a_{AA}(1-s)+a_{AB}s=a_{AA}+(a_{AB}-a_{AA})s.$$

The cycle turns a fraction $q_A$ of the B-type area it meets into A-type area, so $s\to(1-q_A)s$. A value $q_A<1$ describes a surface that needs several cycles to forget the other oxide.

Likewise, a B cycle deposits

$$a_{BA}u+a_{BB}(1-u)=a_{BB}+(a_{BA}-a_{BB})u,$$

and $u\to(1-q_B)u$. Its precursor may also remove A cations. Let the loss be $e$ per unit of A-type area, so that the cycle removes $e\,u$.

After enough supercycles the surface state repeats. Let $S$ be the sum of $s$ over all A cycles in one supercycle, and $U$ the sum of $u$ over all B cycles. The A cycles convert a total area fraction $q_AS$ from B-type to A-type, and the B cycles convert $q_BU$ back. Since $s$ must return to its starting value, the two are equal:

$$q_AS=q_BU\equiv E,\qquad S=\frac{E}{q_A},\qquad U=\frac{E}{q_B}.$$

Summing the yields over the supercycle and subtracting the loss $eU$ gives

$$N_A=m\,a_{AA}+(a_{AB}-a_{AA})\frac{E}{q_A}-e\frac{E}{q_B},$$

$$N_B=n\,a_{BB}+(a_{BA}-a_{BB})\frac{E}{q_B}.$$

The first terms are the rule of mixtures. All corrections are proportional to $E$, the area that changes type and back in each supercycle. No pulse order was used, so these two equations hold for any periodic order within the model. The order enters through $E$, which can exceed 1 if the surface is converted back and forth several times.

For two blocks $E$ follows explicitly. Write $r_A=1-q_A$ and $r_B=1-q_B$, and let $s_0$ be the B-type fraction before the A block. After that block it is $r_A^ms_0$, so

$$E=s_0-r_A^ms_0=s_0(1-r_A^m).$$

The B block then shrinks the A-type fraction $1-r_A^ms_0$ by $r_B^n$, and the result must be $1-s_0$:

$$1-s_0=r_B^n(1-r_A^ms_0).$$

Collecting the terms in $s_0$,

$$1-r_B^n=s_0(1-r_A^mr_B^n),$$

and therefore

$$E=\frac{(1-r_A^m)(1-r_B^n)}{1-r_A^mr_B^n}.$$

A disturbance of $s$ is multiplied by $r_A^m$ in the A block and by $r_B^n$ in the B block. It decays by $r_A^mr_B^n$ per supercycle, which justifies the periodic state when both conversion fractions are positive.

## One B cycle in a long A block

A dilute film can be grown with $n=1$ and a large $m$. When $r_A^m\to0$, the formula gives $E\to1-r_B=q_B$. Then

$$N_B\to a_{BB}+(a_{BA}-a_{BB})=a_{BA},$$

$$N_A\to m\,a_{AA}-D,\qquad D=(a_{AA}-a_{AB})\frac{q_B}{q_A}+e.$$

The binary yield $a_{BB}$ has dropped out. The B pulse meets a surface that has become A-type again, so B never grows on B. The rule of mixtures therefore uses a yield that plays no part in this limit. The quantity $D$ is the total deficit of A caused by one B cycle: the first term is hindered growth, summed over the recovery, and the second is direct removal.

## The number: aluminium in zinc oxide

Take A as zinc and B as aluminium, deposited from diethylzinc, trimethylaluminium and water near 450 K. Rough typical growth rates are 0.19 nm per cycle for ZnO and 0.10 nm for Al$_2$O$_3$, with film densities of 5.6 and 3.0 g/cm$^3$. These densities correspond to 41.44 Zn and 35.44 Al per nm$^3$. Multiplying by the growth per cycle gives

$$a_{AA}=7.874\ \mathrm{nm^{-2}},\qquad a_{BB}=3.544\ \mathrm{nm^{-2}}.$$

The remaining parameters are chosen round values: $a_{AB}=3.00$, $a_{BA}=5.00$ and $e=1.50$ nm$^{-2}$, with $q_A=0.5$ and $q_B=0.8$.

For 19:1, $r_A^m=0.5^{19}$ is about two millionths, so the long-block limit applies. The zinc deficit is

$$D=(7.874-3.00)\frac{0.8}{0.5}+1.50=9.30\ \mathrm{nm^{-2}},$$

and hence

$$N_A=19\times7.874-9.30=140.3\ \mathrm{nm^{-2}},\qquad N_B=5.00\ \mathrm{nm^{-2}}.$$

These are $1.403\times10^{16}$ and $5.00\times10^{14}$ cm$^{-2}$. The aluminium cation fraction is

$$x=\frac{5.00}{140.3+5.00}=3.44\ \%.$$

The pulse fraction, 5.00 %, is too high by 45 % of the model's value. The rule of mixtures gives $3.544/(149.6+3.544)=2.31$ %, too low by 33 % of that value. For these parameters, correcting for unequal binary yields alone has replaced an overestimate by an underestimate. Both signs depend on the chosen $a_{BA}$: with the other parameters fixed, the rule of mixtures would be too high for $a_{BA}$ below 3.32 nm$^{-2}$, and the pulse fraction too low for $a_{BA}$ above 7.38 nm$^{-2}$.

With the chosen values, most of the second error comes from aluminium. Its yield on zinc oxide exceeds its binary yield by a factor of 1.41, whereas the zinc deficit raises the Al/Zn ratio by a factor of only $149.6/140.3=1.07$. Of the deficit, 1.50 nm$^{-2}$ is removed directly during the aluminium cycle. The other 7.80 nm$^{-2}$ is hindered growth, spread over several zinc cycles: the first five deposit 3.97, 5.92, 6.90, 7.39 and 7.63 nm$^{-2}$. The shortfall from 7.874 halves each time because $1-q_A=0.5$.

Equal binary yields would not rescue the belief. If $a_{BB}$ is raised to 7.874 nm$^{-2}$ with everything else fixed, the film still contains 3.44 % aluminium. Agreement with the pulse ratio would require $a_{BA}=N_A/19=7.38$ nm$^{-2}$, a coincidence between the aluminium yield on zinc oxide and the mean net zinc yield.

## One pulse ratio, several films

If the pulse ratio fixed the composition, 19:1 and 38:2 would give the same film. With all parameters held fixed, the model gives 3.44 % and 2.98 %. For 95:5 it gives 2.58 %, and for 1900:100 it gives 2.33 %.

The trend follows from blocks of $km$ and $kn$ cycles. For large $k$, $E\to1$, and the corrections become constants:

$$C_A=\frac{a_{AB}-a_{AA}}{q_A}-\frac{e}{q_B},\qquad C_B=\frac{a_{BA}-a_{BB}}{q_B}.$$

Dividing numerator and denominator by $k$,

$$\frac{N_B}{N_A}=\frac{n\,a_{BB}+C_B/k}{m\,a_{AA}+C_A/k}.$$

Expanding to first order in $1/k$,

$$\frac{N_B}{N_A}\simeq\frac{n\,a_{BB}}{m\,a_{AA}}\left[1+\frac1k\left(\frac{C_B}{n\,a_{BB}}-\frac{C_A}{m\,a_{AA}}\right)\right].$$

The rule of mixtures is thus the limit of thick blocks, where interfaces are rare. It is also exact in this model, for any block length, if $a_{AB}=a_{AA}$, $a_{BA}=a_{BB}$ and $e=0$.

Order matters too. A 3:2 supercycle gives $N_A=13.81$ and $N_B=8.62$ nm$^{-2}$, or 38.4 % aluminium. The order ZZAZAAZZZA, where Z is a zinc cycle and A here an aluminium cycle, has the same pulse ratio, 6:4. A simulation of 100,000 random sites, each taking or losing whole atoms with the probabilities set by the model, gives 25.23 Zn and 17.62 Al per nm$^2$, or 41.1 % aluminium. The two films lie on opposite sides of the 40 % pulse fraction. The simulation's converted area for the irregular order is $E=1.893$. Inserted in the general equations, it predicts 25.24 and 17.62 nm$^{-2}$, in agreement with the counted atoms.

## Choosing the number of cycles

For $n=1$ and a recovered surface, the target fraction $x$ requires

$$N_A=N_B\frac{1-x}{x}=a_{BA}\frac{1-x}{x}.$$

Setting this equal to $m\,a_{AA}-D$ and solving for $m$,

$$m=\frac{a_{BA}(1-x)/x+D}{a_{AA}}.$$

For 5 % aluminium, $m=(95.0+9.30)/7.874=13.25$. The nearest integer, 13, gives 5.10 %. The pulse-ratio belief would choose 19 and obtain 3.44 %, while the rule of mixtures would choose 9 and obtain 7.51 %. The design formula requires saturated pulses, a negligible $r_A^m$ and yields measured under the conditions of use.

Those yields can be found from a series of films with $n=1$ and different large $m$. Within the model, $N_A$ plotted against $m$ is a straight line of slope $a_{AA}$ and intercept $-D$, and $N_B$ is $a_{BA}$. Composition alone gives less, because

$$\frac{N_A}{N_B}=\frac{a_{AA}}{a_{BA}}m-\frac{D}{a_{BA}}$$

fixes only ratios of the yields. An absolute areal density must supply the scale.

## How far the real process may differ

Hindered zinc growth after an alumina cycle and removal of zinc by trimethylaluminium are known features of this process. Their sizes here are chosen, not measured, so 3.44 % is a model result and not a prediction for a particular reactor. Of the chosen parameters, $a_{BA}$ has the most influence on the 19:1 film, because the others enter only through $D$, which is 7 % of $N_A$. With $N_A$ fixed, differentiating $x=a_{BA}/(N_A+a_{BA})$ gives

$$\frac{dx}{x}=\frac{N_A}{N_A+a_{BA}}\frac{da_{BA}}{a_{BA}}=(1-x)\frac{da_{BA}}{a_{BA}}.$$

A small relative error in the aluminium yield therefore passes almost unchanged into a dilute composition.

Real pulses are also not perfectly saturated. For a gas of number density $p/kT$ and molecular mass $M$, averaging the velocity towards the surface over the Maxwell distribution gives the impingement flux

$$\Phi=\frac{p}{kT}\sqrt{\frac{kT}{2\pi M}}=\frac{p}{\sqrt{2\pi MkT}}.$$

If a molecule sticks with probability $\sigma$ on an unfilled site, the filled fraction $\theta$ obeys $a\,d\theta/dt=\Phi\sigma(1-\theta)$, where $a$ is the saturated yield. Starting from $\theta=0$, the unfilled fraction after time $t$ is $\exp(-\Phi\sigma t/a)$. At 0.1 Torr and 450 K, with $t=0.05$ s and an assumed $\sigma=0.005$, diethylzinc has $\Phi=1.49\times10^5$ nm$^{-2}$ s$^{-1}$. The exponent is $37.3/7.874=4.73$, leaving 0.88 % unfilled. For trimethylaluminium, with $\Phi=1.95\times10^5$ nm$^{-2}$ s$^{-1}$, the same $\sigma$ and $a=a_{BA}=5.00$ nm$^{-2}$, the figure is 0.006 %. Reducing the deposition yields accordingly, with $q_A$, $q_B$ and $e$ held fixed, moves the aluminium fraction from 3.44 % to 3.47 %.

Other departures, added one at a time to the 19:1 film with the remaining parameters fixed, have these effects:

- Slower recovery of the zinc surface, $q_A=0.35$, gives 3.52 %.
- A 10 K drift that lowers the aluminium yield by an assumed 0.2 % per kelvin gives 3.37 %.
- Parasitic zinc growth from poor purging, taken as 2 % of $a_{AA}$ in each zinc cycle, gives 3.37 %.
- Loss of 0.2 Al per nm$^2$ in each supercycle gives 3.31 %.
- A ZnO density 5 % higher, which raises $a_{AA}$, gives 3.29 %.

Starting on alumina changes the average over 20 supercycles by less than 0.01 percentage points. None of these assumed departures closes the gap to 5.00 % or to 2.31 %, but a different $a_{BA}$ would: 7.38 nm$^{-2}$ gives 5.00 % and 3.32 nm$^{-2}$ gives 2.31 %, so the size and sign of either gap in a real film depend on the measured value of this yield. The model would need extending if neighbouring patches affected each other's uptake, or if yields depended on layers buried below the surface in a way that two surface types cannot represent. The result concerns cation content; it does not say how many aluminium atoms supply free carriers. The values used here appear in the numerical output.

## Table of computed values

```
growth per cycle ZnO, Al2O3: 0.19, 0.10 nm
film density ZnO, Al2O3: 5.6, 3.0 g/cm3
cation density Zn, Al: 41.44, 35.44 nm^-3
Zn per cycle on ZnO: 7.874 nm^-2
Al per cycle on Al2O3: 3.544 nm^-2
Zn per cycle on Al2O3 (chosen): 3.00 nm^-2
Al per cycle on ZnO (chosen): 5.00 nm^-2
Zn lost per Al cycle on ZnO (chosen): 1.50 nm^-2
conversion fractions q_Zn, q_Al: 0.5, 0.8
19:1 converted area fraction E: 0.8000
19:1 Zn uptake in Zn cycles 1-5: 3.975, 5.924, 6.899, 7.386, 7.630 nm^-2
19:1 zinc deficit D: 9.298 nm^-2
19:1 net Zn per supercycle: 140.30 nm^-2 = 1.403e+16 cm^-2
19:1 net Al per supercycle: 5.000 nm^-2 = 5.000e+14 cm^-2
19:1 counted atoms Zn, Al: 140.30, 5.000 nm^-2
19:1 Al fraction from pulses: 5.00 %
19:1 Al2O3 fraction of thickness, binary rates: 2.70 %
19:1 Al fraction from rule of mixtures: 2.31 %
19:1 true Al cation fraction: 3.44 %
19:1 pulse ratio Al/Zn: 0.0526; film ratio: 0.0356
19:1 Al fraction if binary yields were equal: 3.44 %
Al yield on ZnO needed for film = pulse ratio: 7.384 nm^-2
38:2 true Al cation fraction: 2.98 %
95:5 true Al cation fraction: 2.58 %
1900:100 true Al cation fraction: 2.33 %
3:2 formula Zn, Al, E: 13.809, 8.624 nm^-2, 0.8442
3:2 counted Zn, Al, E: 13.803, 8.622 nm^-2, 0.8441
3:2 decay of disturbance per supercycle: 0.0050
irregular order ZZAZAAZZZA: E counted 1.8934
  Zn counted, from E: 25.234, 25.237 nm^-2
  Al counted, from E: 17.620, 17.622 nm^-2
design target 5 % Al: m = 13.25
  integer m = 13 gives 5.10 % Al
  rule of mixtures picks m = 9, gives 7.51 % Al
dose: 0.1 Torr, 0.05 s, 450 K, sticking 0.005
flux Zn, Al precursor: 1.490e+05, 1.950e+05 nm^-2 s^-1
unfilled after pulse Zn, Al: 0.88, 0.0058 %
Al fraction of the 19:1 film with one neglected effect added:
  incomplete saturation: 3.471 % (base 3.441 %)
  10 K drift, Al yield -0.2 %/K: 3.375 %
  parasitic Zn growth 2 %: 3.372 %
  slower recovery, q_Zn = 0.35: 3.522 %
  Al loss of 0.2 nm^-2 per supercycle: 3.308 %
  ZnO density 5 % higher: 3.286 %
  20 supercycles begun on Al2O3: 3.443 %
```
